# Ballistic Injection Velocity of a Parabolic Two-Dimensional Subband, part 2

We seek the mean velocity towards the drain of electrons at the top of the barrier between source and channel in a transistor. The axis $x$ points from source to drain and $y$ across the width $W$. With $n$ the number of electrons per area at the top and $J$ the net number crossing unit width per unit time,

$$
v=\frac{J}{n},\qquad \frac{I}{W}=qJ=q\,n\,v ,
$$

where $q>0$ is the elementary charge and $I$ the magnitude of the current. One valley with two spin states is counted, with energy

$$
E=E_0+\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y}.
$$

For equal masses, $m$ is the common mass, $k$ the length of the wave vector and $k_F$ the radius of the half-disc filled by a cold gas.

Without scattering, the source, with Fermi level $\mu_S$ and temperature $T$, fills the states with $k_x>0$ according to

$$
f(E)=\frac{1}{1+e^{(E-\mu_S)/k_BT}}\qquad(k_x>0).
$$

The drain fills those with $k_x<0$; a drain voltage $V$ lowers its Fermi level by $qV$. When these states are practically empty, $v$ is the source-injection velocity $v_{\rm inj}$. The Fermi-Dirac integrals are

$$
F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{u^{\,j}\,du}{1+e^{u-\eta}} ,\qquad \eta=\frac{\mu_S-E_0}{k_BT}.
$$

The velocity formula below was checked by direct integration over the $k$-plane:

$$
\boxed{\,v_{\rm inj}=\sqrt{\frac{2k_BT}{\pi m_x}}\;\frac{F_{1/2}(\eta)}{F_0(\eta)}\,}
$$

With $v_T$ its square-root prefactor, the dilute limit is left as

$$
\frac{v_{\rm inj}}{v_T}=1+\left(\frac12-\frac1{\sqrt8}\right)e^\eta+O(e^{2\eta}).
$$

In the degenerate limit $v_{\rm inj}\to4v_F/3\pi$, with $v_F$ the Fermi velocity along $x$; the correction factor at finite temperature is $1+\pi^2/8\eta^2$. The number $4/3\pi$ is the mean of $k_x/k_F$ over the half-disc, also checked by a lattice sum.

The opening example is an InGaAs quantum well with $m=0.05\,m_0$, where $m_0$ is the free-electron mass, at 300 K, with $10^{12}$ electrons per cm² at the barrier top, all from the source and moving without scattering.

## Fixed density, drain voltage and an InGaAs channel

The source fills the states with $k_x>0$ at the barrier top. Their Fermi level lies $\eta k_BT=\mu_S-E_0$ above the subband edge $E_0$. With $F_j$ the Fermi-Dirac integral normalised by $\Gamma(j+1)$, the density and the flux per width are

$$
n=N_+F_0(\eta),\quad J=N_+v_TF_{1/2}(\eta),\quad
N_+=\frac{\sqrt{m_xm_y}\,k_BT}{2\pi\hbar^2},\quad v_T=\sqrt{\frac{2k_BT}{\pi m_x}},
$$

so that $v_{\rm inj}=v_TF_{1/2}/F_0$. It tends to $v_T$ for a dilute gas and to $4v_F/3\pi$ for a degenerate one, with $v_F=\sqrt{2(\mu_S-E_0)/m_x}$. Also $F_0=\ln(1+e^\eta)$.

Between the limits the velocity rises steadily with $\eta$ at fixed temperature. To show this, let $\langle g\rangle=\int_0^\infty gf\,du/\int_0^\infty f\,du$ denote an average over the occupied states, where $u=(E-E_0)/k_BT$. Then $F_{1/2}/F_0=(2/\sqrt\pi)\langle\sqrt u\rangle$. Differentiating the Fermi function gives $\partial f/\partial\eta=f(1-f)$, and the quotient rule yields

$$
\frac{d\langle\sqrt u\rangle}{d\eta}=\langle\sqrt u\,(1-f)\rangle-\langle\sqrt u\rangle\langle1-f\rangle .
$$

The right side is a covariance. It can be written as a double average over two independent energies $u$ and $u'$,

$$
\frac12\Big\langle\!\Big\langle\left(\sqrt u-\sqrt{u'}\right)\left[f(u')-f(u)\right]\Big\rangle\!\Big\rangle>0 ,
$$

and both brackets have the same sign, because $\sqrt u$ rises and $f$ falls with energy. Physically, added electrons find the low states already occupied and enter faster ones.

In a transistor the gate voltage alone fixes neither $n$ nor $\eta$. Through a thick dielectric it acts mainly on the charge. Through a thin one, over a channel with a small density of states, it acts mainly on $\eta$, and the density then also changes with the drain voltage. To compare cases at equal charge, $n$ is given here and the Fermi level is solved for. From $n/N_+=\ln(1+e^\eta)$,

$$
\eta=\ln\!\left(e^{n/N_+}-1\right).
$$

For a cold gas with equal masses $m$, the occupied half-disc has area $\pi k_F^2/2$. Multiplying by $2/(2\pi)^2$ gives $n=k_F^2/4\pi$, so

$$
k_F=\sqrt{4\pi n},\qquad v_{\rm inj}(T=0)=\frac{4}{3\pi}\,\frac{\hbar}{m}\sqrt{4\pi n}.
$$

The same density in equilibrium would fill a whole disc with $k_F=\sqrt{2\pi n}$. The Fermi velocity in the degenerate limit is therefore $\sqrt2$ times the equilibrium value at equal density. If the density is to stay the same when the drain stops filling its half of the plane, the source must supply all the charge, and the barrier must move down relative to $\mu_S$.

With unequal masses, $F_0\to\eta$ gives $\mu_S-E_0=2\pi\hbar^2n/\sqrt{m_xm_y}$, and hence

$$
v_F=\frac{\hbar\sqrt{4\pi n}}{m_x^{3/4}m_y^{1/4}} .
$$

At fixed density a heavy transverse mass lowers the degenerate velocity, because it provides more states and a lower Fermi level. In the dilute limit the velocity is $v_T$ and does not depend on $m_y$ at all. A small mass along the current helps in both limits.

At finite drain voltage the states with $k_x<0$ are filled with $\eta$ replaced by $\eta-U$, where $U=qV/k_BT$. Their density adds to that of the forward states, and their flux subtracts:

$$
v=v_T\,\frac{F_{1/2}(\eta)-F_{1/2}(\eta-U)}{F_0(\eta)+F_0(\eta-U)} .
$$

If the density is held fixed, $\eta$ changes with the voltage. The sum of logarithms in the density gives $(1+e^\eta)(1+e^{\eta-U})=e^{n/N_+}$. This is a quadratic equation for $e^\eta$, whose positive root is

$$
e^\eta=\frac{-(1+e^{-U})+\sqrt{(1-e^{-U})^2+4e^{-U}e^{n/N_+}}}{2e^{-U}} .
$$

Injection from the source alone is recovered when the drain-filled density is negligible beside the source-filled one, $F_0(\eta-U)\ll F_0(\eta)$. For a dilute gas the ratio of the two is $e^{-U}$, so a voltage with $qV$ equal to a few $k_BT$ suffices. For a degenerate gas the Fermi energy must be covered first: the drain-filled density is negligible once $qV$ exceeds $\mu_S-E_0$ by a few $k_BT$.

The opening example has $m=0.05\,m_0$ and $T=300$ K, so $k_BT=0.02585$ eV and $N_+=2.700\times10^{11}$ cm$^{-2}$. For $n=10^{12}$ cm$^{-2}$,

$$
F_0=\frac{10^{12}}{2.700\times10^{11}}=3.704,\qquad \eta=\ln(e^{3.704}-1)=3.679 .
$$

The source Fermi level lies $3.679\times0.02585=0.095$ eV above the subband edge. At this $\eta$ the second integral is $F_{1/2}=5.826$, and $v_T=2.406\times10^7$ cm/s, so

$$
v_{\rm inj}=2.406\times10^7\times\frac{5.826}{3.704}=3.78\times10^7\ \text{cm/s}
$$

with these rounded factors, and $3.785\times10^7$ cm/s, or $3.785\times10^5$ m/s, without intermediate rounding. The current per width is $qnv_{\rm inj}=0.61$ mA/µm.

The degenerate formula with the same $\eta$ gives $0.4244\times8.180\times10^7=3.47\times10^7$ cm/s. The full result is 9 % higher, in accord with the correction $\pi^2/8\eta^2=0.091$. At zero temperature and the same density, the velocity would be $3.48\times10^7$ cm/s. The two cold values differ slightly because the first keeps the Fermi level of the warm gas and the second keeps its density.

Warming the channel to 400 K at fixed density raises the velocity to $3.97\times10^7$ cm/s, or by 5 %. The thermal velocity alone would rise by the factor $\sqrt{400/300}=1.155$. The response is weak because the gas is fairly degenerate, and its velocity is set largely by the density. This comparison leaves scattering out. In a real channel a change of temperature also changes the mean free path.

At 300 K the model gives $2.54\times10^7$ cm/s for $10^{11}$ cm$^{-2}$, $2.81\times10^7$ for $3\times10^{11}$, and $6.09\times10^7$ for $3\times10^{12}$. The last value should not be trusted for this well. There $\eta=11.1$, which puts the Fermi level about 0.29 eV above the subband edge. A well 8 nm wide with barriers of 0.5 eV and the same mass throughout has its second subband only 0.192 eV above the first. One parabolic subband is then the wrong model. At $10^{12}$ cm$^{-2}$, with the Fermi level found above, the second subband would hold 0.6 % as many electrons as the first. Nonparabolicity of the size used below narrows the spacing to about 0.17 eV and roughly doubles this share, but the velocity then still changes by at most about 1 %, so neglecting the second subband is harmless.

The drain voltage has a visible effect in the example. At fixed density the velocity is $1.62\times10^7$ cm/s at 0.05 V, $2.91\times10^7$ at 0.10 V, $3.75\times10^7$ at 0.20 V and $3.785\times10^7$ at 0.50 V. A voltage of 0.10 V is nearly four times $k_BT/q$, yet it leaves the velocity 23 % below its final value, because it barely covers the Fermi energy. At 0.20 V the deficit is about 1 %.

At drain voltages of 0.20 V and above, the parabolic band is a larger source of error than the neglect of electrons from the drain. In a narrow-gap semiconductor the velocity grows less than linearly with $k$. A simple description is the Kane form, with $\varepsilon=E-E_0$ and a parameter $\alpha$:

$$
\varepsilon(1+\alpha\varepsilon)=\frac{\hbar^2k^2}{2m}.
$$

Differentiating both sides gives $(1+2\alpha\varepsilon)\,d\varepsilon/dk=\hbar^2k/m$, so the group velocity is

$$
\frac1\hbar\frac{d\varepsilon}{dk}=\frac{\hbar k}{m(1+2\alpha\varepsilon)} .
$$

For an isotropic band whose energy rises steadily with $k$ from its minimum at $k=0$, the half-plane integrals are

$$
n=\frac1{2\pi}\int_0^\infty kf\,dk,\qquad
J=\frac{1}{\pi^2}\int_0^\infty k\,\frac1\hbar\frac{d\varepsilon}{dk}f\,dk=\frac{1}{\pi^2\hbar}\int_0^\infty k(\varepsilon)f\,d\varepsilon .
$$

With a rough value $\alpha=1.0$ eV$^{-1}$ and the density kept at $10^{12}$ cm$^{-2}$, these integrals give $3.40\times10^7$ cm/s, which is 10 % below the parabolic result. The Fermi level also falls, from 0.095 to 0.085 eV, because a nonparabolic band has more states per energy. Here $m$ is the in-plane mass at the subband edge. If $0.05\,m_0$ were instead the bulk band-edge mass, confinement in the 8 nm well would raise the in-plane mass to about $0.055\,m_0$ and lower the velocity to about $3.2\times10^7$ cm/s.

The classical picture of the barrier top neglects tunnelling below it and reflection above it. Let the barrier be an inverted parabola that falls by 0.1 eV within 10 nm of its top, a rough shape for a short channel. Write its potential as $-m\omega^2x^2/2$. With $\xi=x\sqrt{m\omega/\hbar}$ and $a=\varepsilon_x/\hbar\omega$, where $\varepsilon_x$ is the energy of motion along $x$ measured from the top, the Schrödinger equation reads

$$
\psi''+(\xi^2+2a)\psi=0 .
$$

Far from the top, the wave leaving to the right is $t\,e^{i\xi^2/2}\xi^{ia-1/2}$. The reflected wave on the left is $r\,e^{i\xi^2/2}|\xi|^{ia-1/2}$. They are joined by continuing the first through the upper half of the complex plane, $\xi=|\xi|e^{i\phi}$ with $\phi$ going from 0 to $\pi$. On this path the exponential first decays and then dominates, so its coefficient is carried over unchanged. The power acquires the factor $e^{i\pi(ia-1/2)}=-ie^{-\pi a}$. Thus $r=-ie^{-\pi a}t$, and conservation of flux, $|r|^2+|t|^2=1$, yields

$$
|t|^2=\frac{1}{1+e^{-2\pi\varepsilon_x/\hbar\omega}} .
$$

Here $\hbar\omega=55$ meV. At fixed $\eta$, tunnelling adds 8.9 % to the classical flux and reflection removes 7.9 %, a net gain of 1.1 %. The near cancellation has a simple cause. The difference between $|t|^2$ and the classical step is odd in $\varepsilon_x$, so the two effects would cancel if the incident flux per energy were the same above and below the top. It is somewhat larger below. The formula for $|t|^2$ holds for an unbounded parabola, and the small remainder depends on how the barrier ends. If the parabola joins flat regions 0.1 eV below the top on both sides, the net change is about $-1$ %; with 0.1 eV on the source side and 0.5 eV on the drain side it is close to zero. Only the near cancellation is robust. The wave calculation also changes the density at the top, and in these cases the velocity stays within about 2 % of the classical value.

Scattering can send electrons back to the source. Suppose that a fraction $R$ of the injected flux returns with the same mean speed. The returning electrons add to the density and subtract from the flux, so at a given $\eta$ the velocity is multiplied by

$$
\frac{1-R}{1+R}.
$$

If the density is held fixed instead, the source-filled part must shrink to $n/(1+R)$. Then $\eta$ falls, and in a degenerate gas the velocity drops somewhat further.

To estimate $R$, assume that a layer of length $\ell$ transmits the fraction $\lambda/(\lambda+\ell)$, where $\lambda$ is a mean free path for backscattering. A long layer then has the conductance per width $g\lambda/\ell$, where $g$ is the ballistic value. Its ordinary conductance per width is $qn\mu_n/\ell$, with $\mu_n$ the mobility. Therefore

$$
\lambda=\frac{qn\mu_n}{g},\qquad g=q^2\frac{\partial J}{\partial\mu_S}=\frac{q^2N_+v_T}{k_BT}F_{-1/2},
$$

where $dF_{1/2}/d\eta=F_{-1/2}$ was used. Here $g$ is evaluated near equilibrium, with both half-planes filled, so that $n=2N_+F_0$ and $\eta=1.68$ at $10^{12}$ cm$^{-2}$. A rough mobility of 5000 cm²/Vs gives $\lambda=150$ nm. As a rule of thumb, only scattering before the barrier has fallen by the Fermi energy is counted, which gives $\ell=10\sqrt{0.0951/0.1}=9.8$ nm. Then $R=9.8/159.8=0.061$, and the factor is 0.885. The choice of length matters: counting only the layer in which the barrier falls by $k_BT$, as is common for dilute gases, would give $\ell=5.1$ nm and a factor of 0.94. For $R=0.061$, keeping the density fixed would lower the velocity by about another 2 %, which is neglected below.

These parameters are meant to resemble an InGaAs quantum-well transistor with a short gate. The mass, the well width and the density are of the usual size, and the mobility is that of a good buried channel. Injection velocities inferred for such devices are of the order of $3\times10^7$ cm/s and vary with composition and gate length. The ballistic parabolic value is higher. Applying the reductions for nonparabolicity and backscattering together gives $3.40\times0.885\approx3.0$ in units of $10^7$ cm/s, an indication and not a device simulation. Under a high-k dielectric placed directly on the channel, scattering at the interface can lower the mobility. If it fell to 1000 cm²/Vs with all else fixed, $\lambda$ would be 30 nm, $R$ would be 0.25, and the factor $(1-R)/(1+R)$ would drop to about 0.6. At fixed density the velocity would fall further still. The assumption of ballistic transport would then cause a larger error than that of a parabolic band. The main values for the mobility of 5000 cm²/Vs are listed in the numerical output.

## Computed values

```
largest relative error, k-space vs formula: 6.4e-14
half-disc lattice mean kx/kF: 0.42442
4/(3 pi): 0.42441
dilute correction slope, measured: 0.1463
dilute correction slope, 1/2-1/sqrt(8): 0.1464
eta =  -4.0: v/vT = 1.0027
eta =   0.0: v/vT = 1.1039
eta =   2.0: v/vT = 1.3276, v/(4vF/3pi) = 1.2479
eta =   5.0: v/vT = 1.7665, v/(4vF/3pi) = 1.0502
eta =  10.0: v/vT = 2.4085, v/(4vF/3pi) = 1.0125
eta =  20.0: v/vT = 3.3746, v/(4vF/3pi) = 1.0031
input mass: 0.05 m0; temperature: 300 K
input density: 1.0e+12 cm^-2; well: 8.0 nm
kT: 0.02585 eV
half-plane density scale N+: 2.6998e+11 cm^-2
F_0 = n/N+: 3.7040; eta: 3.6790
F_1/2: 5.8261
Fermi level above subband edge: 0.0951 eV
thermal velocity vT: 2.406 e7 cm/s
injection velocity: 3.785 e7 cm/s = 3.785e+05 m/s
Fermi velocity at this eta: 8.180 e7 cm/s
4/(3 pi) vF at this eta: 3.472 e7 cm/s
zero-temperature v, same density: 3.483 e7 cm/s
ballistic current per width: 0.606 mA/um
n = 1e+11 cm^-2: eta = -0.802, v = 2.538 e7 cm/s
n = 3e+11 cm^-2: eta = 0.712, v = 2.811 e7 cm/s
n = 1e+12 cm^-2: eta = 3.679, v = 3.785 e7 cm/s
n = 3e+12 cm^-2: eta = 11.112, v = 6.094 e7 cm/s
at 400 K, same density: 3.973 e7 cm/s
Kane parameter: 1.0 1/eV; Fermi level: 0.0854 eV
Kane velocity: 3.404 e7 cm/s
Kane change: -10.1 %
well barrier: 0.5 eV; subband spacing: 0.192 eV
second/first subband density: 0.63 %
drain bias 0.05 V: v = 1.620 e7 cm/s
drain bias 0.10 V: v = 2.914 e7 cm/s
drain bias 0.20 V: v = 3.750 e7 cm/s
drain bias 0.50 V: v = 3.785 e7 cm/s
barrier fall: 0.1 eV in 10.0 nm
barrier hbar*omega: 55.2 meV
flux added by tunnelling: 8.93 %
flux lost by reflection: 7.87 %
net flux change: 1.06 %
mobility: 5000 cm2/Vs; mean path: 150 nm
critical length: 9.8 nm; r: 0.061
backscattering velocity factor: 0.885
```
